# Why silicon needs a strain gradient for a bulk second-order susceptibility: verification in Python

```python
"""
Result under test: uniform strain leaves the bond-midpoint inversion centres of
diamond-structure silicon intact, so its bulk dipole chi2 is zero; a strain
gradient removes them. For isolated bonds the gradient gives
  chi2_zzz = -3 N e d^4 Xi theta' / (2 * 9 * eps0 * G^3).
N: bonds per volume; d: bond length; Xi: atomic level shift per unit dilatation;
theta': dilatation gradient along z; G: bonding-antibonding splitting.
Xi and G are numbers in eV. Cluster units: nm, eV, V/nm, dipoles in e nm.
Bending field: eps_xx = eps_yy = g z, eps_zz = -r g z, no shear strain.
"""
import itertools
import numpy as np
from scipy import constants as const

LATTICE = 0.543
BOND = np.sqrt(3) * LATTICE / 4
SPLITTING = 5.0
INTRA = 0.4
XI = 10.0
POISSON = 2 * 64.0 / 166.0
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
FIELD = 0.3
TEST_BEND = 2e-3
rng = np.random.default_rng(4)

# --- Inversion centres of uniformly strained crystals ---
def inversion_misfit(cell, basis, species, centre):
    """Largest distance from an inverted atom to the nearest like atom."""
    worst = 0.0
    offsets = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
    for position, kind in zip(basis, species):
        distances = []
        for target, target_kind in zip(basis, species):
            if kind == target_kind:
                frac = np.linalg.solve(cell.T, 2 * centre - position - target)
                frac = frac - np.round(frac)
                distances.append(np.linalg.norm((frac + offsets) @ cell, axis=1).min())
        worst = max(worst, min(distances))
    return worst

fcc_cell = LATTICE / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
strain = 0.02 * rng.uniform(-1, 1, (3, 3))
strain = (strain + strain.T) / 2
shift = 0.005 * rng.uniform(-1, 1, 3)
strained_cell = fcc_cell @ (np.eye(3) + strain).T
offset_atom = (np.eye(3) + strain) @ (LATTICE / 4 * np.ones(3)) + shift
atoms = np.array([np.zeros(3), offset_atom])
midpoints = [offset_atom / 2] + [(offset_atom - v) / 2 for v in strained_cell]
misfit_bond = max(inversion_misfit(strained_cell, atoms, "SS", c) for c in midpoints)
misfit_atom = inversion_misfit(strained_cell, atoms, "SS", np.zeros(3))
misfit_polar = inversion_misfit(strained_cell, atoms, "GA", midpoints[0])
assert misfit_bond < 1e-12
assert misfit_atom > 0.05 and misfit_polar > 0.05

# --- Count allowed couplings by null spaces and by group characters ---
sym_basis = np.zeros((9, 6))
for column, (i, j) in enumerate(itertools.combinations_with_replacement(range(3), 2)):
    sym_basis[3 * i + j, column] = sym_basis[3 * j + i, column] = 1
sym_basis /= np.linalg.norm(sym_basis, axis=0)

def tensor_matrix(operation, with_gradient):
    pair = sym_basis.T @ np.kron(operation, operation) @ sym_basis
    matrix = np.kron(np.kron(operation, pair), pair)
    return np.kron(matrix, operation) if with_gradient else matrix

def null_count(generators, with_gradient):
    matrices = [tensor_matrix(g, with_gradient) for g in generators]
    size = len(matrices[0])
    constraints = np.vstack([m - np.eye(size) for m in matrices])
    return size - np.linalg.matrix_rank(constraints, tol=1e-9)

def character_count(group, with_gradient):
    total = 0.0
    for op in group:
        trace = np.trace(op)
        pair = (trace**2 + np.trace(op @ op)) / 2
        total += trace * pair**2 * (trace if with_gradient else 1)
    return total / len(group)

fourfold = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
threefold = np.array([[0., 0, 1], [1, 0, 0], [0, 1, 0]])
diamond_generators = [fourfold, threefold, -np.eye(3)]
zinc_generators = [-fourfold, threefold]
diamond_group, zinc_group = [], []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        operation = np.diag(signs) @ np.eye(3)[list(order)]
        diamond_group.append(operation)
        if np.prod(signs) == 1:
            zinc_group.append(operation)
counts = {}
for name, generators, group in (("diamond", diamond_generators, diamond_group),
                                ("zincblende", zinc_generators, zinc_group)):
    for gradient in (False, True):
        counts[name, gradient] = null_count(generators, gradient)
        assert abs(counts[name, gradient] - character_count(group, gradient)) < 1e-9
assert counts["diamond", False] == 0
assert counts["diamond", True] > 0 and counts["zincblende", False] > 0

# --- A smooth bulk average removes the apparent sublattice remainder ---
grid = np.array(list(itertools.product(range(-14, 15), repeat=3)))
sites_a = grid[grid.sum(axis=1) % 2 == 0] * LATTICE / 2
sites_b = sites_a + LATTICE / 4
def smooth_sum(sites):
    distance2 = ((sites - np.array([0.05, 0.11, 0.02]))**2).sum(axis=1)
    weight = np.exp(-distance2 / (2 * 0.5**2))
    return weight @ sites[:, 2], weight.sum()
sum_a, weight_a = smooth_sum(sites_a)
sum_b, _ = smooth_sum(sites_b)
smooth_remainder = (sum_b - sum_a) / weight_a
pair_remainder = LATTICE / 4
assert abs(smooth_remainder) < 1e-8 * pair_remainder

# --- Bond-centred clusters of directed hybrids ---
def cluster_sites(radius):
    """Bond ends in units of LATTICE/8; successive rows are the two ends."""
    ends = []
    for cell in itertools.product(range(-5, 6), repeat=3):
        if sum(cell) % 2 == 0:
            first = 4 * np.array(cell) - 1
            for direction in TETRA:
                second = first + 2 * direction
                if max(first @ first, second @ second) <= radius**2:
                    ends.extend((first, second))
    return np.array(ends)

def deform(points, sublattice, bend, uniform, internal):
    x, y, z = points.T
    bending = bend * np.column_stack(
        (x * z, y * z, -(x**2 + y**2) / 2 - POISSON * z**2 / 2))
    return points + bending + points @ uniform.T + sublattice[:, None] * internal

def make_model(sites, bend=0.0, uniform=np.zeros((3, 3)), internal=np.zeros(3),
               xi=XI, intra=INTRA, species_offset=0.0):
    ideal = sites * LATTICE / 8
    sublattice = np.tile([0, 1], len(sites) // 2)
    positions = deform(ideal, sublattice, bend, uniform, internal)
    mean_length = np.zeros(len(sites))
    for direction in TETRA:
        step = (1 - 2 * sublattice)[:, None] * direction * LATTICE / 4
        neighbour = deform(ideal + step, 1 - sublattice, bend, uniform, internal)
        mean_length += np.linalg.norm(neighbour - positions, axis=1) / 4
    levels = 3 * xi * (mean_length / BOND - 1) + species_offset * sublattice
    same_atom = (sites[:, None, :] == sites[None, :, :]).all(axis=2)
    hamiltonian = -intra * (same_atom.astype(float) - np.eye(len(sites)))
    hamiltonian += np.diag(levels)
    first = np.arange(0, len(sites), 2)
    lengths = np.linalg.norm(positions[1::2] - positions[::2], axis=1)
    hopping = -SPLITTING / 2 * (BOND / lengths)**2
    hamiltonian[first, first + 1] = hopping
    hamiltonian[first + 1, first] = hopping
    return hamiltonian, positions, levels

def dipole(model, field, axis):
    hamiltonian, positions, _ = model
    _, states = np.linalg.eigh(hamiltonian + np.diag(field * positions[:, axis]))
    occupied = states[:, :len(states) // 2]
    excess_electrons = 2 * (occupied**2).sum(axis=1) - 1
    return -excess_electrons @ positions

def quadratic(model, axis=2):
    total = dipole(model, FIELD, axis) + dipole(model, -FIELD, axis)
    return ((total - 2 * dipole(model, 0.0, axis)) / (2 * FIELD**2))[2]

def cubic(model):
    odd = [(dipole(model, f, 2) - dipole(model, -f, 2))[2] / 2
           for f in (FIELD, 2 * FIELD)]
    return (odd[1] - 2 * odd[0]) / (6 * FIELD**3)

small = cluster_sites(10)
bond_count = len(small) // 2
test_dilatation = (2 - POISSON) * TEST_BEND
bond_formula = -1.5 * BOND**4 * XI * test_dilatation / (9 * SPLITTING**3)
isolated = make_model(small, bend=TEST_BEND, intra=0.0)
isolated_zzz = quadratic(isolated) / bond_count
isolated_zxx = quadratic(isolated, axis=0) / bond_count
# One percent covers finite field and terms of higher order in the bending.
assert abs(isolated_zzz / bond_formula - 1) < 0.01
assert abs(isolated_zxx / bond_formula - 1) < 0.01

central = next(i for i in range(0, len(small), 2)
               if (small[i] == -1).all() and (small[i + 1] == 1).all())
level_step = isolated[2][central + 1] - isolated[2][central]
assert abs(level_step / (XI * test_dilatation * LATTICE / 4) - 1) < 0.01

equivalent_test_field = XI * test_dilatation
isolated_cubic = cubic(make_model(small, intra=0.0)) / bond_count
assert abs(3 * isolated_cubic * equivalent_test_field / isolated_zzz - 1) < 0.01

directions = TETRA / np.sqrt(3)
average = np.einsum("bi,bj,bk,bl->ijkl", *([directions] * 4)) / 4
delta = np.eye(3)
closed = (np.einsum("ij,kl->ijkl", delta, delta)
          + np.einsum("ik,jl->ijkl", delta, delta)
          + np.einsum("il,jk->ijkl", delta, delta))
for i in range(3):
    closed[i, i, i, i] -= 2
assert np.allclose(average, closed / 9)

uniform_response = quadratic(make_model(small, uniform=strain, internal=shift))
polar_response = quadratic(make_model(small, uniform=strain, internal=shift,
                                      species_offset=1.0))
bent_response = quadratic(make_model(small, bend=TEST_BEND))
reverse_response = quadratic(make_model(small, bend=-TEST_BEND))
hopping_response = quadratic(make_model(small, bend=TEST_BEND, xi=0.0))
assert abs(uniform_response) < 1e-4 * abs(bent_response)
assert abs(uniform_response) < 1e-4 * abs(polar_response)
assert abs(bent_response + reverse_response) < 1e-3 * abs(bent_response)
assert abs(hopping_response) > 100 * abs(uniform_response)

coupling_ratios = []
for radius in (10, 13, 16):
    sites = cluster_sites(radius)
    response = quadratic(make_model(sites, bend=TEST_BEND))
    coupling_ratios.append((len(sites) // 2, response / (len(sites) // 2 * bond_formula)))

# --- Bent membrane: rough device regime and round model parameters ---
thickness_nm = 220.0
strain_change = 0.002
bias_MV_cm = 0.1
index = 3.48
chi3_rough = 2e-19
charge_cm2 = 1e12
carriers_cm3 = 1e16
mass_ratio = 0.26
wavelength_nm = 1550.0
thermo_optic = 1.8e-4
breakdown_MV_cm = 0.3
permittivity = 11.7

bend_m = strain_change / (thickness_nm * 1e-9)
dilatation_m = (2 - POISSON) * bend_m
bond_density = 16 / (LATTICE * 1e-9)**3
bond_m = BOND * 1e-9
bond_step_eV = XI * dilatation_m * LATTICE * 1e-9 / 4
gradient_field = XI * dilatation_m
bias = bias_MV_cm * 1e8
chi1_model = bond_density * const.e * bond_m**2 / (3 * SPLITTING * const.epsilon_0)
chi3_model = -bond_density * const.e * bond_m**4 / (18 * SPLITTING**3 * const.epsilon_0)
chi2_model = (-1.5 * bond_density * const.e * bond_m**4 * XI * dilatation_m
              / (9 * SPLITTING**3 * const.epsilon_0))
chi2_scaled = 3 * chi3_rough * gradient_field
index_model = chi2_model * bias / index
index_scaled = chi2_scaled * bias / index
index_kerr = 3 * chi3_rough * bias**2 / (2 * index)
charge_field = const.e * charge_cm2 * 1e4 / (const.epsilon_0 * permittivity)
chi2_charge = 3 * chi3_rough * charge_field
omega = 2 * np.pi * const.c / (wavelength_nm * 1e-9)
index_carriers = -(const.e**2 * carriers_cm3 * 1e6
                   / (2 * index * const.epsilon_0 * mass_ratio * const.m_e * omega**2))
interface_step = bond_step_eV * thickness_nm / (LATTICE / 4)

print(f"Inversion misfit, strained Si, bond midpoint: {misfit_bond:.1e} nm")
print(f"Inversion misfit, strained Si, atom centre: {misfit_atom:.3f} nm")
print(f"Inversion misfit, two unlike atoms: {misfit_polar:.3f} nm")
for (name, gradient), count in counts.items():
    print(f"{name} couplings, {'gradient' if gradient else 'uniform strain'}: {count}")
print(f"Pairing remainder / local slope: {pair_remainder:.4f} nm")
print(f"Smooth-average remainder / local slope: {smooth_remainder:.1e} nm")
print(f"Cluster test bending gradient: {TEST_BEND:.1e} 1/nm")
print(f"Isolated-bond zzz response / formula: {isolated_zzz / bond_formula:.5f}")
print(f"Isolated-bond zxx response / formula: {isolated_zxx / bond_formula:.5f}")
print(f"Coupled cluster, uniform strain: {uniform_response:.2e} e nm/(V/nm)^2")
print(f"Coupled cluster, unlike atoms: {polar_response:.2e} e nm/(V/nm)^2")
print(f"Coupled cluster, bending +g: {bent_response:.4e} e nm/(V/nm)^2")
print(f"Coupled cluster, bending -g: {reverse_response:.4e} e nm/(V/nm)^2")
print(f"Same +g, no level shifts: {hopping_response:.3e} e nm/(V/nm)^2")
for number, ratio in coupling_ratios:
    print(f"Coupled / isolated response, {number} bonds: {ratio:.3f}")
print(f"Lattice parameter: {LATTICE:.3f} nm; bond length: {BOND:.4f} nm")
print(f"Splitting G: {SPLITTING:.1f} eV; intra-atomic coupling: {INTRA:.1f} eV")
print(f"Level shift Xi: {XI:.1f} eV; normal-strain ratio r: {POISSON:.3f}")
print(f"Membrane thickness: {thickness_nm:.0f} nm; strain change: {100*strain_change:.2f} %")
print(f"In-plane strain gradient: {bend_m*1e-9:.3e} 1/nm")
print(f"Bending radius: {1e6/bend_m:.0f} um")
print(f"Dilatation gradient: {dilatation_m*1e-9:.3e} 1/nm")
print(f"Bond density: {bond_density*1e-6:.3e} 1/cm3")
print(f"End-level difference: {bond_step_eV:.3e} eV; divided by G: {bond_step_eV/SPLITTING:.2e}")
print(f"Equivalent field F_g: {gradient_field*1e-8:.3e} MV/cm")
print(f"Isolated-bond chi1: {chi1_model:.2f}")
print(f"Isolated-bond chi3: {chi3_model:.2e} m2/V2")
print(f"Isolated-bond chi2_zzz: {chi2_model*1e12:.3e} pm/V = {chi2_model:.3e} m/V")
print(f"Rough silicon chi3 input: {chi3_rough:.1e} m2/V2")
print(f"chi2 estimate from rough chi3: {chi2_scaled*1e12:.3f} pm/V")
print(f"Bias: {bias_MV_cm:.2f} MV/cm; rough breakdown: {breakdown_MV_cm:.2f} MV/cm")
print(f"Bias / breakdown: {bias_MV_cm/breakdown_MV_cm:.2f}; refractive index: {index:.2f}")
print(f"Index change, isolated-bond chi2: {index_model:.2e}")
print(f"Index change, rough-chi3 estimate: {index_scaled:.2e}")
print(f"Kerr index change from bias: {index_kerr:.2e}")
print(f"Interface charge: {charge_cm2:.1e} e/cm2; permittivity: {permittivity:.1f}")
print(f"Unscreened field at the charged interface: {charge_field*1e-8:.3f} MV/cm; / F_g: {charge_field/gradient_field:.0f}")
print(f"Effective chi2 from that field, at the interface only: {chi2_charge*1e12:.2f} pm/V")
print(f"Electron density change: {carriers_cm3:.1e} 1/cm3; mass: {mass_ratio:.2f} m_e")
print(f"Index change from these electrons at {wavelength_nm:.0f} nm: {index_carriers:.2e}")
print(f"Thermo-optic input: {thermo_optic:.1e} 1/K")
print(f"Temperature drift matching rough-chi3 estimate: {index_scaled/thermo_optic:.2e} K")
print(f"One-layer interface asymmetry matching film: {interface_step:.4f} eV")
print("all good")
```

Printed output:

```
Inversion misfit, strained Si, bond midpoint: 9.0e-17 nm
Inversion misfit, strained Si, atom centre: 0.233 nm
Inversion misfit, two unlike atoms: 0.233 nm
diamond couplings, uniform strain: 0
diamond couplings, gradient: 15
zincblende couplings, uniform strain: 5
zincblende couplings, gradient: 15
Pairing remainder / local slope: 0.1358 nm
Smooth-average remainder / local slope: 2.4e-14 nm
Cluster test bending gradient: 2.0e-03 1/nm
Isolated-bond zzz response / formula: 0.99992
Isolated-bond zxx response / formula: 0.99992
Coupled cluster, uniform strain: 2.28e-14 e nm/(V/nm)^2
Coupled cluster, unlike atoms: 2.50e-04 e nm/(V/nm)^2
Coupled cluster, bending +g: -1.1099e-05 e nm/(V/nm)^2
Coupled cluster, bending -g: 1.1099e-05 e nm/(V/nm)^2
Same +g, no level shifts: 1.814e-07 e nm/(V/nm)^2
Coupled / isolated response, 109 bonds: 1.017
Coupled / isolated response, 217 bonds: 1.006
Coupled / isolated response, 441 bonds: 0.998
Lattice parameter: 0.543 nm; bond length: 0.2351 nm
Splitting G: 5.0 eV; intra-atomic coupling: 0.4 eV
Level shift Xi: 10.0 eV; normal-strain ratio r: 0.771
Membrane thickness: 220 nm; strain change: 0.20 %
In-plane strain gradient: 9.091e-06 1/nm
Bending radius: 110 um
Dilatation gradient: 1.117e-05 1/nm
Bond density: 9.994e+22 1/cm3
End-level difference: 1.517e-05 eV; divided by G: 3.03e-06
Equivalent field F_g: 1.117e-03 MV/cm
Isolated-bond chi1: 6.66
Isolated-bond chi3: -2.46e-21 m2/V2
Isolated-bond chi2_zzz: -8.233e-04 pm/V = -8.233e-16 m/V
Rough silicon chi3 input: 2.0e-19 m2/V2
chi2 estimate from rough chi3: 0.067 pm/V
Bias: 0.10 MV/cm; rough breakdown: 0.30 MV/cm
Bias / breakdown: 0.33; refractive index: 3.48
Index change, isolated-bond chi2: -2.37e-09
Index change, rough-chi3 estimate: 1.93e-07
Kerr index change from bias: 8.62e-06
Interface charge: 1.0e+12 e/cm2; permittivity: 11.7
Unscreened field at the charged interface: 0.155 MV/cm; / F_g: 138
Effective chi2 from that field, at the interface only: 9.28 pm/V
Electron density change: 1.0e+16 1/cm3; mass: 0.26 m_e
Index change from these electrons at 1550 nm: -1.19e-05
Thermo-optic input: 1.8e-04 1/K
Temperature drift matching rough-chi3 estimate: 1.07e-03 K
One-layer interface asymmetry matching film: 0.0246 eV
all good
```
